**Q.** You want a first-order exchange energy for two closed-shell molecules. First-order perturbation theory gives \(\langle V\rangle\), and that is electrostatics. Where does exchange enter?

**A.** Through the Pauli principle. Let \(\Phi_A\) and \(\Phi_B\) be the normalized Hartree–Fock determinants of the separate molecules, with \(N_A\) and \(N_B\) electrons. The product \(\Phi=\Phi_A\Phi_B\) is antisymmetric within each molecule but not between them. With \(\mathcal A\) the antisymmetrizer over all electrons, I define

\[
E_1=\frac{\langle\Phi|V\mathcal A\Phi\rangle}{\langle\Phi|\mathcal A\Phi\rangle},\qquad
E_{\rm exch}=E_1-E_{\rm elst},\qquad E_{\rm elst}=\langle\Phi|V\Phi\rangle .
\]

Here \(V=\sum_{i\in A}\sum_{j\in B}v(i,j)\), with, in atomic units,

\[
v(i,j)=\frac1{r_{ij}}+\frac{v_B(i)}{N_B}+\frac{v_A(j)}{N_A}+\frac{V_0}{N_AN_B}.
\]

The function \(v_X\) is the attractive potential energy of an electron in the field of the nuclei of \(X\), and \(V_0\) is the repulsion between the nuclei of different molecules. The divisors make each contribution count once in the double sum.

**Q.** Why does \(\mathcal A\) stand on one side only?

**A.** The full Hamiltonian \(H=H_A+H_B+V\) commutes with \(\mathcal A\), and \(\mathcal A^2\) is proportional to \(\mathcal A\). The energy of the antisymmetrized product is therefore \(\langle\mathcal A\Phi|H\Phi\rangle/\langle\mathcal A\Phi|\Phi\rangle\). If \(\Phi_A\) and \(\Phi_B\) were exact eigenfunctions, \(H_A+H_B\) would contribute \(E_A+E_B\) and the rest would be \(E_1\). Hartree–Fock determinants are not eigenfunctions, so there is a debt to settle later.

**Q.** What does "single exchange" mean precisely?

**A.** Classify each permutation by the number of electrons it moves from \(A\) to \(B\); equally many move back. Suppose exactly one crosses each way, with the arriving labels \(j\) in \(B\) and \(i\) in \(A\). Applying the transposition \(P_{ij}\) afterwards undoes the crossing and leaves a permutation within the molecules. This factorization is unique, and the transposition supplies a minus sign. Hence

\[
\mathcal A\propto(1+P_1+P_2+\cdots)\,\mathcal A_A\mathcal A_B,\qquad
P_1=-\sum_{i\in A}\sum_{j\in B}P_{ij}.
\]

The inner antisymmetrizers leave \(\Phi\) unchanged. Keeping at most one exchange in the whole quotient gives

\[
E_1=\frac{\langle V\rangle+\langle VP_1\rangle+\cdots}{1+\langle P_1\rangle+\cdots}
=\langle V\rangle+\langle VP_1\rangle-\langle V\rangle\langle P_1\rangle+\cdots,
\]

\[
E_{\rm exch}(S^2)=\langle VP_1\rangle-\langle V\rangle\langle P_1\rangle .
\]

The subtraction is necessary. If a constant \(c\) is added to \(V\), the first term changes by \(c\langle P_1\rangle\) and the second by \(-c\langle P_1\rangle\). Without the second term, the exchange energy would depend on the zero of energy.

**Q.** Those are many-electron integrals. How do they become orbital integrals without losing a sign?

**A.** I first evaluate the whole quotient and then expand it. Let \(k,l,m,n\) label occupied spin orbitals, let \(S\) be their overlap matrix, and let \(D=S^{-1}\). Orbitals are real and orthonormal within each molecule.

Since \(V\mathcal A\) is symmetric under permutations within a molecule, up to the sign that the determinants also carry, every term of the determinants in the bra contributes equally. I may use a simple orbital product there; the common factor cancels in the quotient. The denominator becomes \(\det S\).

In the numerator, the interaction acts on the electrons in positions \(k\in A\) and \(l\in B\), which hold ket orbitals \(m\) and \(n\). The other electrons give the signed minor of \(S\) without rows \(k,l\) and columns \(m,n\). Jacobi's identity for minors expresses it as \(\det S\,(D_{mk}D_{nl}-D_{nk}D_{ml})\). Thus

\[
E_1=\sum_{k\in A}\sum_{l\in B}\sum_{mn}
(D_{mk}D_{nl}-D_{nk}D_{ml})\langle kl|v|mn\rangle ,
\]

where \(m,n\) run over the occupied orbitals of both molecules.

For the part \(v_B/N_B\), the integral is \((v_B)_{km}S_{ln}/N_B\). Because \(SD=1\), we have \(\sum_nS_{ln}D_{nl}=1\) and \(\sum_nS_{ln}D_{nk}=0\). The second product drops out, and the sum over \(l\) cancels \(N_B\). The same argument treats \(v_A\) and \(V_0\).

**Q.** And spin?

**A.** From here the indices denote spatial orbitals. One-electron terms acquire a factor 2. In the direct two-electron product, the spins of \(k\) and \(l\) are independent, giving 4; in the crossed product they must agree, giving 2. With \((km|ln)\) the repulsion between the charge distributions \(km\) and \(ln\),

\[
\begin{aligned}
E_1={}&V_0+2\sum_{k\in A,m}D_{mk}(v_B)_{km}+2\sum_{l\in B,n}D_{nl}(v_A)_{ln}\\
&+\sum_{k\in A,l\in B}\sum_{mn}(4D_{mk}D_{nl}-2D_{nk}D_{ml})(km|ln).
\end{aligned}
\]

This is the inverse-overlap formula. It contains all exchanges generated by \(\mathcal A\) in \(E_1\).

**Q.** Then single exchange means expanding \(D\) to second order in the overlap?

**A.** That alone would miscount. The integral \((ab|ab)\), with \(a\in A\) and \(b\in B\), contains no explicit overlap, yet its two electrons have exchanged places. I therefore attach a factor \(\mu\) to every ket orbital in a position of the other molecule, in overlaps and interaction integrals alike. A permutation with \(c\) exchanges has \(2c\) such orbitals, so single exchange is the coefficient of \(\mu^2\).

With \(s_{ab}=\langle a|b\rangle\), multiplication by \(S\) confirms through second order that

\[
D_{AA}=1+\mu^2ss^T,\quad D_{BB}=1+\mu^2s^Ts,\quad
D_{AB}=-\mu s,\quad D_{BA}=-\mu s^T .
\]

The one-electron terms of order \(\mu^2\) are

\[
2\,{\rm tr}(ss^Tv_B)+2\,{\rm tr}(s^Tsv_A)-2\sum_{ab}s_{ab}(v_A+v_B)_{ab}.
\]

For the two-electron terms set \(k=a\), \(l=b\). There are four choices of ket orbitals; all indices shown are summed.

- Both in place, \(m=a'\), \(n=b'\): \(4(ss^T)_{a'a}(aa'|bb)+4(s^Ts)_{b'b}(aa|bb')-2s_{ab'}s_{a'b}(aa'|bb')\).
- Both from \(A\), \(m=a'\), \(n=a''\): \(-4s_{a''b}(aa|ba'')+2s_{a'b}(aa'|ba)\).
- Both from \(B\), \(m=b'\), \(n=b''\): \(-4s_{ab'}(ab'|bb)+2s_{ab''}(ab|bb'')\).
- Interchanged, \(m=b'\), \(n=a'\): \(-2(ab|ab)\). The direct product has two more overlaps and is of order \(\mu^4\).

Define \((J_X)_{pq}=\sum_{x\in X}(pq|xx)\), \((K_X)_{pq}=\sum_{x\in X}(px|xq)\) and \(w_X=v_X+2J_X\). The terms with coefficient 4 turn each nuclear potential into \(w_X\); those with \(+2\) give \(K_X\). The result is

\[
\begin{aligned}
E_{\rm exch}(S^2)={}&-2\sum_{ab}(ab|ab)
-2\sum_{ab}s_{ab}(w_A+w_B-K_A-K_B)_{ab}\\
&+2\,{\rm tr}(ss^Tw_B)+2\,{\rm tr}(s^Tsw_A)
-2\sum_{aa'bb'}s_{ab'}s_{a'b}(aa'|bb').
\end{aligned}
\]

**Q.** The first term is negative. Why should closed shells repel?

**A.** The sign depends on the balance. Take two parallel H\(_2\) molecules, each with bond length 1.4 bohr, forming a rectangle with separation \(R=6\) bohr. With restricted Hartree–Fock orbitals in the common aug-cc-pVDZ basis of the pair, the terms in the order of the formula, with the two traces combined, are

\[
(-5.60097+11.44853+0.02886-2.45308)\times10^{-4}
=3.4233\times10^{-4}\ \text{hartree}.
\]

The exchange integral is attractive, but the term linear in \(s_{ab}\) is about twice as large and positive. The traces are small here: \(w_X\) is the potential of a neutral molecule, in which the nuclear and electronic monopoles cancel.

**Q.** How much is lost by stopping at one exchange?

**A.** For one doubly occupied orbital per molecule, the full formula can be written out. Put \(q=s^2\), \(J=(aa|bb)\), \(K=(ab|ab)\) and \(M=(aa|ab)+(bb|ab)\). The inverse overlap has diagonal elements \(1/(1-q)\) and off-diagonal elements \(-s/(1-q)\).

The electrons of \(A\) in the nuclear field of \(B\), less their electrostatic energy, contribute

\[
2\frac{(v_B)_{aa}-s(v_B)_{ab}}{1-q}-2(v_B)_{aa}
=\frac{2[q(v_B)_{aa}-s(v_B)_{ab}]}{1-q}.
\]

Adding the counterpart for \(B\) gives \(U/(1-q)\), where

\[
U=2[q(v_B)_{aa}-s(v_B)_{ab}+q(v_A)_{bb}-s(v_A)_{ab}].
\]

The two-electron part, less \(4J\), is

\[
\begin{aligned}
&\frac{(4-2q)J-2sM-(2-4q)K}{(1-q)^2}-4J\\
&\quad=\frac{6qJ-4q^2J-2sM-2K+4qK}{(1-q)^2}
=\frac{W+4q(K-qJ)}{(1-q)^2},
\end{aligned}
\]

with \(W=6qJ-2sM-2K\). Therefore

\[
E_{\rm exch}=\frac{U}{1-q}+\frac{W+4q(K-qJ)}{(1-q)^2},\qquad
E_{\rm exch}(S^2)=U+W .
\]

In the counting by \(\mu\), the quantities \(U\), \(W\), \(K\) and \(qJ\) are all of second order. Expanding the denominators gives the leading neglected part

\[
E_{\rm exch}-E_{\rm exch}(S^2)\simeq q(U+2W+4K-4qJ).
\]

**Q.** Put numbers into that.

**A.** At 6 bohr, \(|s|=0.027226\), so \(q=7.413\times10^{-4}\). Also \(U=1.153887\times10^{-3}\), \(W=-8.11554\times10^{-4}\), \(K=2.80048\times10^{-4}\) and \(J=0.165463\) hartree. The leading neglected part is

\[
\begin{aligned}
&7.413\times10^{-4}\,(11.539-16.231+11.202-4.906)\times10^{-4}\\
&\qquad=1.19\times10^{-7}\ \text{hartree},
\end{aligned}
\]

which agrees with the difference between the two exchange energies. Over a range of separations, with energies in hartree and the error of \(S^2\) relative to the inverse-overlap value:

| \(R\)/bohr | \(\lvert s\rvert\) | \(E_{\rm exch}\) | \(E_{\rm exch}(S^2)\) | error/% |
|---|---|---|---|---|
| 4 | 0.1357 | 0.012508 | 0.012374 | −1.07 |
| 5 | 0.0624 | 0.0021362 | 0.0021320 | −0.197 |
| 6 | 0.0272 | 0.00034245 | 0.00034233 | −0.035 |
| 8 | 0.0047 | 0.0000076579 | 0.0000076578 | −0.0009 |

At 6 bohr both values are 0.899 kJ/mol to three digits. The magnitude of the relative error divided by \(s^2\) falls slowly, from 0.58 at 4 bohr to 0.43 at 8 bohr. For this pair between 4 and 8 bohr, about half the squared overlap is a fair estimate of the relative error; closer in the ratio grows, to 0.67 at 3 bohr.

The derivation does not fix that ratio or its sign: the bracket above contains large terms of both signs. As \(q\) approaches 1 the denominators vanish, and a one-exchange truncation has no justification.

**Q.** Two orbitals hide most of your index sums. Does the general formula survive a harder case?

**A.** It was tested on two LiH molecules, with two doubly occupied orbitals each, in a shifted antiparallel arrangement 5 bohr apart. The electron permutations were summed explicitly from the definition and sorted by number of exchanges. Both the single-exchange and inverse-overlap formulas agreed with these sums within \(10^{-9}\) hartree, as they did for the H\(_2\) pairs.

In the 6-31G basis, the LiH exchange energies are 0.014199 hartree for \(S^2\) and 0.014436 hartree for the inverse-overlap formula, an error of −1.6%. The largest singular value of \(s\) is 0.209, larger than the overlap in any row of the H\(_2\) table. These values test the formulas and are not converged in the basis: cc-pVTZ gives 0.013736 and 0.013938 hartree, about 3% lower, with an error of −1.4%.

**Q.** You still owe me the monomer Hamiltonians. Hartree–Fock functions are not their eigenfunctions.

**A.** Let \(E_{\rm HL}\) be the energy of \(\mathcal A\Phi\) with the full Hamiltonian, less \(E_A+E_B\). Then

\[
E_{\rm HL}-E_1=
\frac{\langle\mathcal A\Phi|(H_A-E_A+H_B-E_B)\Phi\rangle}
{\langle\mathcal A\Phi|\Phi\rangle}.
\]

Both molecules are treated in the same basis. Within it, \((H_A-E_A)\Phi_A\) has no component along \(\Phi_A\), because \(E_A\) is the expectation value, and no single excitations, by Brillouin's theorem. Double excitations remain. Their two virtual orbitals are orthogonal to all occupied orbitals of \(A\), so they overlap only with orbitals brought from \(B\). That takes two exchanges. The difference is therefore of order \(\mu^4\), and the single-exchange energy is unaffected.

For two-electron molecules, the double excitations of \(A\) have amplitudes \((ra|r'a)\), with \(r,r'\) virtual. After two exchanges, the positions of \(A\) hold \(b,b\) and those of \(B\) hold \(a,a\). The latter give \(s^2=q\). The sum over virtual orbitals replaces \(b\) by its part orthogonal to \(a\), namely \(b'=b-sa\). Two transpositions give a positive sign, and the denominator is \((1-q)^2\). With \(a'=a-sb\) for the other molecule,

\[
E_{\rm HL}-E_1=\delta=
\frac{q[(b'a|b'a)+(a'b|a'b)]}{(1-q)^2}.
\]

Total energies of the antisymmetrized product confirmed this within \(10^{-8}\) hartree. That tolerance is a stringent check at 4 bohr, where \(\delta=1.92\times10^{-4}\) hartree, but not at 8 bohr, where \(\delta\) is smaller than the tolerance.

**Q.** So is the inverse-overlap value better than the single-exchange value?

**A.** It is the complete value of \(E_1\) as defined. It is not the complete energy of the antisymmetrized Hartree–Fock product. At 6 bohr it adds \(1.19\times10^{-7}\) hartree to the single-exchange result, while the omitted \(\delta\) is \(4.07\times10^{-7}\) hartree. The two corrections are of the same order in \(\mu\), and \(\delta\) is the larger for the H\(_2\) pair from 4 to 8 bohr. This is not a rule: at 3 bohr the order is reversed, with \(\delta=2.9\times10^{-3}\) against \(3.4\times10^{-3}\) hartree.

At 6 bohr the basis matters more than either correction: aug-cc-pVTZ raises \(E_{\rm exch}\) from \(3.425\times10^{-4}\) to \(3.443\times10^{-4}\) hartree, by 0.5%, whereas the magnitude of the single-exchange error, relative to the inverse-overlap value, only moves from 0.035% to 0.036%. The same change of basis shifts \(E_{\rm exch}\) by +0.5% at 5 bohr and −0.5% at 8 bohr, so the later digits of the table belong to the aug-cc-pVDZ basis only. At 4 bohr, however, the shift is just −0.03% while the single-exchange error is about 1%, and the inverse overlap is worth including if \(E_1\) itself is wanted.

**Q.** May I read the sum of electrostatics and exchange as the interaction energy?

**A.** No. The sum is positive at all five H\(_2\) separations computed, from 4 to 8 bohr, but it is a first-order energy with uncorrelated molecules. Induction and dispersion begin at second order, and electron correlation inside each molecule would change the first-order terms too. The electrostatic energies at 4, 5, 6, 7 and 8 bohr are \(-2.45\times10^{-3}\), \(-3.03\times10^{-4}\), \(-1.20\times10^{-5}\), \(+1.60\times10^{-5}\) and \(+1.20\times10^{-5}\) hartree, and \(E_{\rm exch}=5.26\times10^{-5}\) hartree at 7 bohr; from these numbers alone one cannot decide whether the pair binds. These aug-cc-pVDZ electrostatic energies are sensitive to the basis: aug-cc-pVTZ gives \(-2.50\times10^{-3}\), \(-3.08\times10^{-4}\), \(-0.42\times10^{-5}\) and \(+1.48\times10^{-5}\) hartree at 4, 5, 6 and 8 bohr, with the sum still positive.

## Values computed for the example and the checks

```
H2 bond length = 1.4 bohr; parallel molecules
Energies in hartree; error = (S2 - all)/all in percent
R/bohr  |s|       Eelst        Eexch(all)   Eexch(S2)    error/%
 4.0  0.135668  -2.44566e-03  1.25080e-02  1.23740e-02   -1.0714
 5.0  0.062368  -3.02515e-04  2.13621e-03  2.13200e-03   -0.1971
 6.0  0.027226  -1.20323e-05  3.42452e-04  3.42334e-04   -0.0347
 7.0  0.011400   1.59709e-05  5.26210e-05  5.26179e-05   -0.0059
 8.0  0.004687   1.20277e-05  7.65790e-06  7.65783e-06   -0.0009
R/bohr  all - S2     leading part delta        (hartree)
 4.0   1.34014e-04  1.33318e-04  1.92030e-04
 5.0   4.21127e-06  4.21083e-06  9.91559e-06
 6.0   1.18857e-07  1.18869e-07  4.06987e-07
 7.0   3.10047e-09  3.10056e-09  1.36950e-08
 8.0   7.16656e-11  7.16662e-11  4.18408e-10
Details at R = 6 bohr, aug-cc-pVDZ:
basis functions = 36
RHF energy of one H2 in dimer basis = -1.12879092 hartree
exchange integral term = -5.600969e-04 hartree
linear overlap term = 1.144853e-03 hartree
quadratic potential term = 2.885981e-06 hartree
quadratic exchange term = -2.453082e-04 hartree
U = 1.153887e-03 hartree
W = -8.115536e-04 hartree
J = 1.654631e-01 hartree
K = 2.800484e-04 hartree
<P1> = -1.482556e-03; <P2> = 5.494928e-07
<V P1> = 3.423514e-04 hartree
-<V><P1> = -1.783862e-08 hartree
permutation Eexch(S2) = 3.423336e-04 hartree
Eexch(all) = 0.89911 kJ/mol
Eexch(S2) = 0.89880 kJ/mol
aug-cc-pVTZ at 6 bohr: basis functions = 92
aug-cc-pVTZ Eexch(all) = 3.442627e-04 hartree
aug-cc-pVTZ Eexch(S2) = 3.441397e-04 hartree
LiH pair, 6-31G; coordinates x, y, z in bohr:
A Li (0.0, 0.0, 0.0); H (0.0, 0.0, 3.0)
B Li (5.0, 0.0, 3.5); H (5.0, 0.0, 0.5)
LiH largest singular value of s = 0.209391
LiH Eexch(all) = 1.443618e-02 hartree
LiH Eexch(S2) = 1.419895e-02 hartree
LiH relative error of S2 = -1.6433 percent
```
